# In-plane zone-corner vibrations of a two-mass honeycomb sheet: verification in Python

```python
"""
In-plane vibrations at the corner K of the honeycomb Brillouin zone.
Result under test: with masses m_A, m_B and nearest-neighbour central springs k,
two modes move one sublattice only, on circles, with omega^2 = 3k/(2m_A) and
3k/(2m_B); the other two have omega^2 = 0 and (3k/2)(1/m_A + 1/m_B).
Method: the Hessian of the full nonlinear spring energy of a periodic 3x3 cell is
found by finite differences (bond length = 1, k = 1) and projected on waves at K.
Time factor exp(-i omega t): sense +1 is counterclockwise, -1 is clockwise.
"""
import numpy as np
from scipy import constants as const

ROOT3 = np.sqrt(3.0)
DELTA = np.array([[0, 1], [-ROOT3 / 2, -0.5], [ROOT3 / 2, -0.5]])
A1, A2 = np.array([ROOT3, 0]), np.array([ROOT3 / 2, 1.5])
N = 3
K_POINT = np.array([4 * np.pi / (3 * ROOT3), 0])
PLUS = np.array([1, 1j]) / np.sqrt(2)
MINUS = PLUS.conj()


def atom(n1, n2, sublattice):
    return 2 * ((n1 % N) * N + n2 % N) + sublattice


positions = np.zeros((2 * N * N, 2))
for n1 in range(N):
    for n2 in range(N):
        positions[atom(n1, n2, 0)] = n1 * A1 + n2 * A2
        positions[atom(n1, n2, 1)] = n1 * A1 + n2 * A2 + DELTA[0]


def hessian(first=(1.0, 1.0, 1.0), second=0.0, rest_length=1.0):
    """Second derivatives of the energy of springs with true lengths."""
    rows = []
    for n1 in range(N):
        for n2 in range(N):
            for j, (s1, s2) in enumerate([(0, 0), (0, -1), (1, -1)]):
                rows.append((atom(n1, n2, 0), atom(n1 + s1, n2 + s2, 1),
                             *DELTA[j], first[j], rest_length))
            if second:
                for s1, s2 in [(1, 0), (0, 1), (1, -1)]:
                    for sub in (0, 1):
                        rows.append((atom(n1, n2, sub),
                                     atom(n1 + s1, n2 + s2, sub),
                                     *(s1 * A1 + s2 * A2), second, ROOT3))
    table = np.array(rows)
    start, end = table[:, 0].astype(int), table[:, 1].astype(int)
    vectors, stiffness, rest = table[:, 2:4], table[:, 4], table[:, 5]

    def energy(flat):
        u = flat.reshape(-1, 2)
        d = vectors + u[end] - u[start]
        length = np.sqrt((d * d).sum(axis=1))
        return 0.5 * np.sum(stiffness * (length - rest) ** 2)

    size, h = positions.size, 1e-4
    unit = h * np.eye(size)
    result = np.zeros((size, size))
    for i in range(size):
        for j in range(i, size):
            p, m = unit[i] + unit[j], unit[i] - unit[j]
            value = (energy(p) - energy(m) - energy(-m) + energy(-p)) / (4 * h * h)
            result[i, j] = result[j, i] = value
    return result


def waves(q):
    """Four orthonormal plane waves: A_x, A_y, B_x, B_y."""
    basis = np.zeros((positions.size, 4), complex)
    for index, r in enumerate(positions):
        for c in (0, 1):
            basis[2 * index + c, 2 * (index % 2) + c] = np.exp(1j * q @ r) / N
    return basis


def modes(hess, q, mass_a, mass_b):
    """Squared frequencies and mass-weighted eigenvectors at wavevector q."""
    basis = waves(q)
    force = basis.conj().T @ hess @ basis
    assert np.allclose(hess @ basis, basis @ force, atol=1e-6)
    root = np.sqrt([mass_a, mass_a, mass_b, mass_b])
    dynamical = force / np.outer(root, root)
    return np.linalg.eigh((dynamical + dynamical.conj().T) / 2)


def sense(pair):
    return 2 * np.imag(np.conj(pair[0]) * pair[1]) / np.sum(abs(pair) ** 2)


# Model parameters: masses in u, spring in N/m, bond length in nm
mass_a, mass_b, spring, bond_nm = 10.0, 20.0, 300.0, 0.15
temperature, second_ratio, stretch = 300.0, 0.1, 0.01
inverse_sum = 1 / mass_a + 1 / mass_b

# Finite differences carry errors near 1e-8, hence tolerances of 1e-6
H = hessian()
squares, vectors = modes(H, K_POINT, mass_a, mass_b)
predicted = np.array([0, 1.5 / mass_b, 1.5 / mass_a, 1.5 * inverse_sum])
assert np.allclose(squares, predicted, atol=1e-6)

# Shapes of the two single-sublattice modes, and their reversal at -K
mode_b, mode_a = vectors[:, 1], vectors[:, 2]
weight_a = np.sum(abs(mode_a[:2]) ** 2)
weight_b = np.sum(abs(mode_b[2:]) ** 2)
sense_a, sense_b = sense(mode_a[:2]), sense(mode_b[2:])
assert abs(weight_a - 1) < 1e-6 and abs(weight_b - 1) < 1e-6
assert abs(sense_a + 1) < 1e-6 and abs(sense_b - 1) < 1e-6
squares_rev, vectors_rev = modes(H, -K_POINT, mass_a, mass_b)
assert np.allclose(squares_rev, predicted, atol=1e-6)
assert abs(sense(vectors_rev[:2, 2]) - 1) < 1e-6
assert abs(sense(vectors_rev[2:, 1]) + 1) < 1e-6

# Forces cancel on the resting sublattice; movers feel clamped neighbours
wave_a = waves(K_POINT)[:, :2] @ MINUS
force_a = (H @ wave_a).reshape(-1, 2)
assert np.max(abs(force_a[1::2])) < 1e-6
assert np.allclose(force_a[0::2], 1.5 * wave_a.reshape(-1, 2)[0::2], atol=1e-6)
assert np.allclose(H[:2, :2], 1.5 * np.eye(2), atol=1e-6)

# Joint modes: displacement ratios and opposite circular senses
root_masses = np.sqrt([mass_a, mass_a, mass_b, mass_b])
joint = vectors[:, 3] / root_masses
floppy = vectors[:, 0] / root_masses
ratio_joint = (PLUS.conj() @ joint[:2]) / (MINUS.conj() @ joint[2:])
ratio_floppy = (PLUS.conj() @ floppy[:2]) / (MINUS.conj() @ floppy[2:])
assert abs(ratio_joint - mass_b / mass_a) < 1e-5
assert abs(ratio_floppy + 1) < 1e-5

# One zero mode at each of nine wavevectors, and a second one at q = 0
zero_count = int(np.sum(abs(np.linalg.eigvalsh(H)) < 1e-6))
assert zero_count == N * N + 1

# Equal masses: the two circular modes are degenerate
equal = modes(H, K_POINT, mass_a, mass_a)[0]
assert np.allclose(equal, np.array([0, 1.5, 1.5, 3]) / mass_a, atol=1e-6)

# Loss of threefold symmetry: one bond direction 10% stiffer
broken = modes(hessian(first=(1.1, 1, 1)), K_POINT, mass_a, mass_b)[1]
leak = np.sum(abs(broken[2:, 2]) ** 2)
assert leak > 1e-4 and 1 - weight_a < 1e-6

# Second-neighbour springs: the single-sublattice modes keep their shapes,
# all four frequencies rise, and the floppy mode lifts from zero
squares2, vectors2 = modes(hessian(second=second_ratio), K_POINT, mass_a, mass_b)
on_a = np.sum(abs(vectors2[:2]) ** 2, axis=0)
index_a, index_b = int(np.argmax(on_a)), int(np.argmin(on_a))
assert on_a[index_a] > 1 - 1e-6 and on_a[index_b] < 1e-6
assert abs(sense(vectors2[:2, index_a]) + 1) < 1e-6
assert abs(sense(vectors2[2:, index_b]) - 1) < 1e-6
raised = 1.5 + 4.5 * second_ratio
assert abs(squares2[index_a] - raised / mass_a) < 1e-6
assert abs(squares2[index_b] - raised / mass_b) < 1e-6
others = np.delete(squares2, [index_a, index_b])
extra = 4.5 * second_ratio
assert abs(others.sum() - raised * inverse_sum) < 1e-6
assert abs(others.prod() - (3 * extra + extra**2) / (mass_a * mass_b)) < 1e-6

# Stretched sheet: tension acts as a transverse spring
rest = 1 / (1 + stretch)
squares3, vectors3 = modes(hessian(rest_length=rest), K_POINT, mass_a, mass_b)
on_a3 = np.sum(abs(vectors3[:2]) ** 2, axis=0)
stretched_a = squares3[int(np.argmax(on_a3))]
assert np.max(on_a3) > 1 - 1e-6
assert abs(stretched_a - 1.5 * (1 + (1 - rest)) / mass_a) < 1e-6


def thz(square):
    """Frequency in THz from a squared frequency in units of k/u."""
    omega = np.sqrt(max(square, 0) * spring / const.atomic_mass)
    return omega / (2 * np.pi * 1e12)


def wavenumber(f_thz):
    return f_thz * 1e12 / (100 * const.c)


def rms_nm(mass, f_thz):
    """Thermal rms displacement along one axis with neighbours clamped."""
    omega = 2 * np.pi * f_thz * 1e12
    x = const.hbar * omega / (2 * const.k * temperature)
    return 1e9 * np.sqrt(const.hbar / (2 * mass * const.atomic_mass * omega)
                         / np.tanh(x))


f_a, f_b, f_joint = thz(squares[2]), thz(squares[1]), thz(squares[3])
rms_a, rms_b = rms_nm(mass_a, f_a), rms_nm(mass_b, f_b)
print(f"Spring constant k: {spring:.0f} N/m")
print(f"Mass A: {mass_a:.0f} u")
print(f"Mass B: {mass_b:.0f} u")
print(f"Bond length: {bond_nm:.2f} nm")
print(f"On-site force constant: {H[0, 0] * spring:.1f} N/m")
print(f"A-only mode at K: {f_a:.2f} THz = {wavenumber(f_a):.0f} cm^-1")
print(f"B-only mode at K: {f_b:.2f} THz = {wavenumber(f_b):.0f} cm^-1")
print(f"Frequency ratio A-only / B-only: {f_a / f_b:.4f}")
print(f"Rotation sense at K, A-only mode: {sense_a:+.3f}")
print(f"Rotation sense at K, B-only mode: {sense_b:+.3f}")
print(f"Joint mode at K: {f_joint:.2f} THz")
print(f"Joint mode, amplitude ratio A/B: {ratio_joint.real:.3f}")
print(f"Floppy mode, amplitude ratio A/B: {ratio_floppy.real:.3f}")
print(f"Floppy mode, |omega^2| / (k/u) below 1e-6: {abs(squares[0]) < 1e-6}")
print(f"Zero modes in 3x3 cell: {zero_count} of {positions.size}")
print(f"One bond direction 10% stiffer, A-mode weight on B: {100 * leak:.2f} %")
print(f"Second-neighbour spring: {second_ratio * spring:.0f} N/m")
print(f"  A-only mode becomes: {thz(squares2[index_a]):.2f} THz")
print(f"  B-only mode becomes: {thz(squares2[index_b]):.2f} THz")
print(f"  relative rise: {100 * (thz(squares2[index_a]) / f_a - 1):.1f} %")
print(f"  floppy mode becomes: {thz(others.min()):.2f} THz")
print(f"  joint mode becomes: {thz(others.max()):.2f} THz")
print(f"Bond stretch: {100 * stretch:.0f} %")
print(f"  A-only mode rises by: {100 * (thz(stretched_a) / f_a - 1):.2f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"  clamped-neighbour rms displacement A: {rms_a:.5f} nm")
print(f"  clamped-neighbour rms displacement B: {rms_b:.5f} nm")
print(f"  A displacement / bond length: {100 * rms_a / bond_nm:.1f} %")
print(f"  B displacement / bond length: {100 * rms_b / bond_nm:.1f} %")
print("PASS")
```

Running it gives:

```
Spring constant k: 300 N/m
Mass A: 10 u
Mass B: 20 u
Bond length: 0.15 nm
On-site force constant: 450.0 N/m
A-only mode at K: 26.20 THz = 874 cm^-1
B-only mode at K: 18.53 THz = 618 cm^-1
Frequency ratio A-only / B-only: 1.4142
Rotation sense at K, A-only mode: -1.000
Rotation sense at K, B-only mode: +1.000
Joint mode at K: 32.09 THz
Joint mode, amplitude ratio A/B: 2.000
Floppy mode, amplitude ratio A/B: -1.000
Floppy mode, |omega^2| / (k/u) below 1e-6: True
Zero modes in 3x3 cell: 10 of 36
One bond direction 10% stiffer, A-mode weight on B: 0.39 %
Second-neighbour spring: 30 N/m
  A-only mode becomes: 29.87 THz
  B-only mode becomes: 21.12 THz
  relative rise: 14.0 %
  floppy mode becomes: 11.62 THz
  joint mode becomes: 34.69 THz
Bond stretch: 1 %
  A-only mode rises by: 0.49 %
Temperature: 300 K
  clamped-neighbour rms displacement A: 0.00446 nm
  clamped-neighbour rms displacement B: 0.00389 nm
  A displacement / bond length: 3.0 %
  B displacement / bond length: 2.6 %
PASS
```
